**Self-interaction against self-trapping in a lattice model**

The program tests how a residual self-interaction \(S\) lowers the lattice coupling \(\Lambda=g^2/K\) to \(\Lambda-S\) and can remove a small polaron. Here \(g\) is the electron-lattice force, \(K\) the spring constant and \(t\) the hopping. It asserts that joint minimization over electron and lattice agrees with the reduced energy, and that the vertical level depth equals formation energy plus strain. It also asserts the localization threshold within a stated tolerance, the sign of the departure from linearity in fractional occupation, and the local stability limit of the uniform state. A separate calculation on a Gaussian one-electron density asserts that PBE falsely favours spreading and that PBE0 reduces this gain. For the chosen model parameters, the output shows a polaron with a formation energy of 0.19 eV and a level depth of 0.99 eV, which disappears when \(S=1.2\) eV is included. Two parallel-spin electrons form polarons both in a weak vacancy pocket and away from it. The parameters are illustrative and are not computed for TiO2.

## Check in Python

```python
"""
Result under test: residual self-interaction S reduces the lattice coupling
Lambda = g^2/K to Lambda - S and can thereby remove a small polaron.
For S = 0 the vertical level depth is formation energy + lattice strain.
Model: square periodic lattice, hopping t, site populations n_i, displacements
x_i, E = <T> - g sum(x_i n_i) + K/2 sum(x_i^2) + S/2 sum(n_i^2).
A +U correction replaces S by S-U, apart from a common energy shift.
Energies are in eV, displacements in angstrom. A separate test evaluates real
density functionals on a one-electron Gaussian density in atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import minimize
from pyscf.dft import libxc

hartree_ev = physical_constants["Hartree energy in eV"][0]

# Real functionals: one electron shared by M distant Gaussian fragments.
sigma = 1.0
r = np.linspace(1e-6, 9.0 * sigma, 5001)
density = np.exp(-r**2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)**1.5
gradient = -r * density / sigma**2
shell = 4 * np.pi * r**2
enclosed = cumulative_trapezoid(shell * density, r, initial=0)
hartree_self = trapezoid(shell * density * enclosed / r, r)
assert abs(hartree_self - 1 / (2 * np.sqrt(np.pi) * sigma)) < 1e-5


def functional_energy(code, fragments, gga):
    rho = density / fragments
    if gga:
        up = np.zeros((4, len(r)))
        up[0] = rho
        up[1] = gradient / fragments
    else:
        up = rho
    down = np.zeros_like(up)
    energy_per_electron = libxc.eval_xc(code, (up, down), spin=1, deriv=1)[0]
    return fragments * trapezoid(shell * rho * energy_per_electron, r)


local_constant = (0.75 * (6 / np.pi)**(1 / 3) * 0.75**1.5
                  / np.sqrt(2 * np.pi * sigma**2))
pbe_error, pbe0_error = {}, {}
for m in (1, 2, 4):
    local_error = hartree_self / m + functional_energy("LDA,", m, False)
    local_law = hartree_self / m - local_constant * m**(-1 / 3)
    assert abs(local_error - local_law) < 2e-5
    exchange = functional_energy("PBE,", m, True)
    correlation = functional_energy(",PBE", m, True)
    pbe_error[m] = hartree_self / m + exchange + correlation
    pbe0_error[m] = 0.75 * (hartree_self / m + exchange) + correlation
assert pbe_error[4] < pbe_error[2] < pbe_error[1]
pbe_gain = pbe_error[1] - pbe_error[2]
pbe0_gain = pbe0_error[1] - pbe0_error[2]
assert 0 < pbe0_gain < pbe_gain

# Lattice model.
length = 10
sites = length**2
t, g, K, S = 0.2, 6.0, 20.0, 1.2
coupling = g**2 / K
band_bottom = -4 * t


def index(a, b):
    return (a % length) * length + b % length


T = np.zeros((sites, sites))
for a in range(length):
    for b in range(length):
        for neighbour in (index(a + 1, b), index(a, b + 1)):
            T[index(a, b), neighbour] -= t
            T[neighbour, index(a, b)] -= t
assert abs(np.linalg.eigvalsh(T)[0] - band_bottom) < 1e-10
center = index(5, 5)
rng = np.random.default_rng(4)


def minimize_electron_and_lattice(self_interaction):
    """Minimize the defining energy without eliminating displacements."""
    def energy_gradient(variables):
        c, x = variables[:sites], variables[sites:]
        norm = c @ c
        p = c**2 / norm
        kinetic = c @ T @ c / norm
        energy = (kinetic - g * x @ p + K * x @ x / 2
                  + self_interaction * p @ p / 2)
        hc = T @ c + (-g * x + self_interaction * p) * c
        grad_c = 2 * (hc - (c @ hc / norm) * c) / norm
        return energy, np.concatenate((grad_c, K * x - g * p))

    c = 0.02 * rng.random(sites)
    c[center] = 1.0
    x = np.zeros(sites)
    x[center] = g / K
    result = minimize(energy_gradient, np.concatenate((c, x)), jac=True,
                      method="L-BFGS-B",
                      options={"maxiter": 6000, "maxfun": 12000,
                               "ftol": 1e-15, "gtol": 1e-8, "maxcor": 30})
    c, x = result.x[:sites], result.x[sites:]
    return result.fun, c**2 / (c @ c), x


def self_trap(strength, seed, electrons=1, site_potential=None):
    """Self-consistent parallel-spin electrons after lattice elimination."""
    v = np.zeros(sites) if site_potential is None else site_potential
    n = seed.copy()
    for _ in range(600):
        levels, orbitals = np.linalg.eigh(T + np.diag(v - strength * n))
        occupied = orbitals[:, :electrons]
        new = np.sum(occupied**2, axis=1)
        change = np.max(np.abs(new - n))
        n = new
        if change < 1e-10:
            break
    energy = (np.trace(occupied.T @ T @ occupied) + v @ n
              - strength * n @ n / 2)
    return energy, n, levels


E_polaron, n_polaron, x_polaron = minimize_electron_and_lattice(0.0)
E_semilocal, n_semilocal, x_semilocal = minimize_electron_and_lattice(S)
localized_seed = np.zeros(sites)
localized_seed[center] = 1.0
E_reduced, n_reduced, _ = self_trap(coupling, localized_seed)
assert abs(E_polaron - E_reduced) < 1e-6
assert np.max(np.abs(x_polaron - g * n_reduced / K)) < 1e-4
assert np.max(n_polaron) > 0.85 and np.max(n_semilocal) < 0.05
assert abs(E_semilocal - (band_bottom - (coupling - S) / (2 * sites))) < 1e-6

formation = band_bottom - E_polaron
strain = K * x_polaron @ x_polaron / 2
frozen_levels = np.linalg.eigvalsh(T - np.diag(g * x_polaron))
depth = band_bottom - frozen_levels[0]
formation_estimate = coupling / 2 + 4 * t**2 / coupling - 4 * t
depth_estimate = coupling - 4 * t
assert abs(depth - formation - strain) < 1e-5
# The estimates omit higher powers of t/Lambda.
assert abs(formation - formation_estimate) < 0.03
assert abs(depth - depth_estimate) < 0.05

# Find where the localized state first beats the uniform state.
low, high = 5.5 * t, 8.0 * t
for _ in range(13):
    trial = (low + high) / 2
    trial_energy = self_trap(trial, localized_seed)[0]
    uniform_energy = band_bottom - trial / (2 * sites)
    if trial_energy < uniform_energy - 1e-8:
        high = trial
    else:
        low = trial
threshold = (low + high) / 2
threshold_estimate = (4 + 2 * np.sqrt(2)) * t
# Finite lattice size and omitted powers of t/Lambda set this tolerance.
assert abs(threshold / threshold_estimate - 1) < 0.06
assert coupling - S < threshold < coupling
critical_U = threshold - coupling + S


def frozen_electron(occupation, residual):
    """Energy and level for fractional occupation at the polaron geometry."""
    h = T - np.diag(g * x_polaron)
    p = n_polaron.copy()
    for _ in range(600):
        levels, vectors = np.linalg.eigh(
            h + np.diag(residual * occupation * p))
        new = vectors[:, 0]**2
        change = np.max(np.abs(new - p))
        p = 0.5 * p + 0.5 * new
        if change < 1e-10:
            break
    assert change < 1e-8
    c = vectors[:, 0]
    energy = (occupation * (c @ h @ c)
              + residual * occupation**2 * np.sum(c**4) / 2)
    return energy, levels[0]


E_full, semilocal_level = frozen_electron(1.0, S)
E_half, half_level = frozen_electron(0.5, S)
slope = (frozen_electron(0.51, S)[0] - frozen_electron(0.49, S)[0]) / 0.02
assert abs(slope - half_level) < 1e-3
semilocal_bend = E_half - E_full / 2
over_bend = frozen_electron(0.5, -0.3)[0] - frozen_electron(1.0, -0.3)[0] / 2
assert semilocal_bend < 0 < over_bend
semilocal_depth = band_bottom - semilocal_level
assert semilocal_depth < depth / 2

U_values = (1.0, 1.2, 1.5)
U_depths = []
for U in U_values:
    U_levels = self_trap(coupling - S + U, localized_seed)[2]
    U_depths.append(band_bottom - U_levels[0])
assert U_depths[0] < U_depths[1] < U_depths[2]
assert abs(U_depths[1] - depth) < 1e-4

# Local stability of the uniform state, even when a polaron is lower.
noisy = np.full(sites, 1 / sites) * (1 + 0.1 * rng.standard_normal(sites))
noisy /= noisy.sum()
E_uniform, n_uniform, _ = self_trap(coupling, noisy)
assert np.max(n_uniform) < 0.02 and E_uniform > E_polaron + 0.05
excitation = 2 * t * (1 - np.cos(2 * np.pi / length))
instability = sites * excitation / 2
flat = np.ones(sites) / np.sqrt(sites)
wave = np.repeat(np.cos(2 * np.pi * np.arange(length) / length), length)
wave /= np.linalg.norm(wave)
mixed = np.cos(0.01) * flat + np.sin(0.01) * wave


def reduced_energy(c, strength):
    return c @ T @ c - strength * np.sum(c**4) / 2


for factor, sign in ((0.97, 1), (1.03, -1)):
    strength = factor * instability
    change = reduced_energy(mixed, strength) - reduced_energy(flat, strength)
    assert sign * change > 0

# Two parallel-spin donor electrons and a weak two-site vacancy pocket.
pocket_depth = 0.1
pocket = [index(4, 4), index(5, 5)]
remote = [index(0, 0), index(0, 5)]
potential = np.zeros(sites)
potential[pocket] = -pocket_depth
near_seed, far_seed = np.zeros(sites), np.zeros(sites)
near_seed[pocket] = 1.0
far_seed[remote] = 1.0
E_near, n_near, near_levels = self_trap(coupling, near_seed, 2, potential)
E_far, n_far, far_levels = self_trap(coupling, far_seed, 2, potential)
E_pair_gga, n_pair_gga, _ = self_trap(coupling - S, near_seed, 2, potential)
assert min(n_near[pocket]) > 0.85 and min(n_far[remote]) > 0.85
assert max(n_pair_gga) < 0.3
assert 0.1 < E_far - E_near < 0.3
near_depths = band_bottom - near_levels[:2]
far_depths = band_bottom - far_levels[:2]
assert min(near_depths) > 0.5 and min(far_depths) > 0.5


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Gaussian width", sigma, "bohr", 1)
show("Gaussian Hartree self-energy", hartree_self, "hartree", 5)
for m in (1, 2, 4):
    show(f"PBE one-electron error, {m} fragment(s)", pbe_error[m], "hartree", 5)
show("PBE false gain, 1 to 2 fragments", pbe_gain, "hartree", 5)
show("Same PBE gain converted", pbe_gain * hartree_ev, "eV", 3)
show("PBE0 false gain, 1 to 2 fragments", pbe0_gain, "hartree", 5)
print(f"Lattice: {length} x {length} sites")
show("Hopping t", t, "eV", 2)
show("Electron-lattice force g", g, "eV/angstrom", 1)
show("Spring constant K", K, "eV/angstrom^2", 1)
show("Lattice coupling Lambda", coupling, "eV", 2)
show("Residual self-interaction S", S, "eV", 2)
show("Effective semilocal coupling", coupling - S, "eV", 2)
show("Band bottom", band_bottom, "eV", 2)
show("Polaron total energy", E_polaron, "eV")
show("Largest site population, S=0", max(n_polaron), "electron")
show("Largest site population, semilocal", max(n_semilocal), "electron")
show("Largest displacement, S=0", max(x_polaron), "angstrom")
show("Polaron formation energy", formation, "eV")
show("Formation-energy estimate", formation_estimate, "eV")
show("Lattice strain energy", strain, "eV")
show("Vertical level depth", depth, "eV")
show("Vertical-depth estimate", depth_estimate, "eV")
show("Localization threshold, numerical", threshold, "eV", 3)
show("Localization threshold, estimate", threshold_estimate, "eV", 3)
show("U needed for localized ground state", critical_U, "eV", 3)
show("Semilocal depth at polaron geometry", semilocal_depth, "eV")
show("Semilocal E(1/2)-E(1)/2", semilocal_bend, "eV")
show("Overcorrected (S-U=-0.3 eV) E(1/2)-E(1)/2", over_bend, "eV")
for U, value in zip(U_values, U_depths):
    show(f"Relaxed level depth at U={U:.1f} eV", value, "eV")
show("Uniform-state energy, S=0", E_uniform, "eV")
show("Lowest uniform-state excitation e_k", excitation, "eV")
show("Coupling where uniform state turns unstable", instability, "eV", 3)
show("Vacancy-pocket depth per site", pocket_depth, "eV", 2)
show("Smallest pocket population, two polarons", min(n_near[pocket]), "electron")
show("Smallest remote population, two polarons", min(n_far[remote]), "electron")
show("Largest pair population, semilocal", max(n_pair_gga), "electron")
show("Remote minus pocket pair energy", E_far - E_near, "eV")
show("Pocket pair, deeper level depth", near_depths[0], "eV")
show("Pocket pair, shallower level depth", near_depths[1], "eV")
show("Remote pair, deeper level depth", far_depths[0], "eV")
show("Remote pair, shallower level depth", far_depths[1], "eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Gaussian width: 1.0 bohr
Gaussian Hartree self-energy: 0.28209 hartree
PBE one-electron error, 1 fragment(s): 0.00275 hartree
PBE one-electron error, 2 fragment(s): -0.08794 hartree
PBE one-electron error, 4 fragment(s): -0.11807 hartree
PBE false gain, 1 to 2 fragments: 0.09069 hartree
Same PBE gain converted: 2.468 eV
PBE0 false gain, 1 to 2 fragments: 0.06744 hartree
Lattice: 10 x 10 sites
Hopping t: 0.20 eV
Electron-lattice force g: 6.0 eV/angstrom
Spring constant K: 20.0 eV/angstrom^2
Lattice coupling Lambda: 1.80 eV
Residual self-interaction S: 1.20 eV
Effective semilocal coupling: 0.60 eV
Band bottom: -0.80 eV
Polaron total energy: -0.9932 eV
Largest site population, S=0: 0.9405 electron
Largest site population, semilocal: 0.0100 electron
Largest displacement, S=0: 0.2821 angstrom
Polaron formation energy: 0.1932 eV
Formation-energy estimate: 0.1889 eV
Lattice strain energy: 0.7968 eV
Vertical level depth: 0.9900 eV
Vertical-depth estimate: 1.0000 eV
Localization threshold, numerical: 1.354 eV
Localization threshold, estimate: 1.366 eV
U needed for localized ground state: 0.754 eV
Semilocal depth at polaron geometry: 0.2066 eV
Semilocal E(1/2)-E(1)/2: -0.0998 eV
Overcorrected (S-U=-0.3 eV) E(1/2)-E(1)/2: 0.0341 eV
Relaxed level depth at U=1.0 eV: 0.7844 eV
Relaxed level depth at U=1.2 eV: 0.9900 eV
Relaxed level depth at U=1.5 eV: 1.2942 eV
Uniform-state energy, S=0: -0.8090 eV
Lowest uniform-state excitation e_k: 0.0764 eV
Coupling where uniform state turns unstable: 3.820 eV
Vacancy-pocket depth per site: 0.10 eV
Smallest pocket population, two polarons: 0.9514 electron
Smallest remote population, two polarons: 0.9405 electron
Largest pair population, semilocal: 0.0892 electron
Remote minus pocket pair energy: 0.1852 eV
Pocket pair, deeper level depth: 1.1441 eV
Pocket pair, shallower level depth: 1.0583 eV
Remote pair, deeper level depth: 0.9901 eV
Remote pair, shallower level depth: 0.9899 eV
ALL CHECKS PASSED
```
